# Functional-Driven and Density-Driven Energy Errors, with PBE for Stretched H₂⁺: a numerical check

```python
# Result under test (Hartree atomic units, one electron, H2+, electronic energies).
# n = exact density, nt = density minimizing the PBE total energy Et[n].
#   dE = Et[nt]-E[n] = dE_F + dE_D,  dE_F = Et[n]-E[n] = U[n]+Exc_PBE[n],  dE_D = Et[nt]-Et[n] <= 0
#   dE_D = int_0^1 s(lam) dlam, s = int (nt-n)(v+vH+vxc-vs)[n_lam], n_lam = n+lam(nt-n),
#   vs[n] = lap n/(4n)-|grad n|^2/(8n^2) is the inverted Kohn-Sham potential.
#   dv = vH[n]+vxc_PBE[n]; s(0) = int (nt-n) dv, s(1) = 0 (up to basis residuals).
#   Scaled error Et_a = <h>+a(U+Exc): dE_D(a) -> a^2 E2, E2 = -sum_i <i|dv|0>^2/(e_i-e_0).
#   Large R: dE_F -> U[n1s]/2 + 2 Exc[n1s/2] + 1/(4R).
# U Hartree energy, h one-electron Hamiltonian, e_i its eigenvalues, ZA, ZB nuclear charges.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, lib
from pyscf.dft import libxc, numint

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
XC = 'PBE,PBE'


def xc_terms(n4, w):
    """PBE energy, d/dn and d/d|grad n|^2 for a fully spin-polarized density."""
    rho = np.array([n4[:4], np.zeros_like(n4[:4])])
    exc, vxc = libxc.eval_xc(XC, rho, spin=1, deriv=1)[:2]
    return np.dot(w, exc * n4[0]), vxc[0][:, 0], vxc[1][:, 0]


class Geometry:
    def __init__(s, R):
        s.R = R
        s.mol = mol = gto.M(atom=[['H', (0, 0, -R / 2)], ['H', (0, 0, R / 2)]], unit='Bohr',
                            basis='aug-cc-pvtz', charge=1, spin=1, verbose=0)
        axis = np.array([[0., 0., z] for z in (-R / 2 - .3, -R / 2 + .7, R / 2 - .7, R / 2 + .3)])
        k = np.where(abs(numint.eval_ao(mol, axis)).max(0) > 1e-10)[0]   # sigma functions
        assert len(k) == 18
        s.m = len(k)
        two = np.ix_(k, k)
        s.S, s.T = mol.intor('int1e_ovlp')[two], mol.intor('int1e_kin')[two]
        s.rinv = []
        for i in range(2):
            with mol.with_rinv_origin(mol.atom_coord(i)):
                s.rinv.append(mol.intor('int1e_rinv')[two])
        s.eri = mol.intor('int2e')[np.ix_(k, k, k, k)].reshape(s.m**2, s.m**2)
        s.grids = dft.gen_grid.Grids(mol)
        s.grids.level = 4
        s.grids.build()
        s.w = s.grids.weights
        ao = numint.eval_ao(mol, s.grids.coords, deriv=2)[:, :, k]
        s.ao = np.array([ao[0], ao[1], ao[2], ao[3], ao[4] + ao[7] + ao[9]])

    def set_charges(s, ZA, ZB):
        s.V = -ZA * s.rinv[0] - ZB * s.rinv[1]
        s.h = s.T + s.V
        s.eps, s.C = eigh(s.h, s.S)

    def J(s, D):
        return (s.eri @ D.ravel()).reshape(s.m, s.m)

    def density(s, c):
        p = s.ao @ c
        n = np.array([p[0]**2, 2 * p[0] * p[1], 2 * p[0] * p[2], 2 * p[0] * p[3],
                      2 * (p[1]**2 + p[2]**2 + p[3]**2) + 2 * p[0] * p[4]])
        return p, n, np.outer(c, c)

    def hxc(s, c):
        """U, Exc and the vector <chi|vH+vxc|phi>."""
        p, n, D = s.density(c)
        Jc = s.J(D) @ c
        exc, vr, vsig = xc_terms(n, s.w)
        g = 2 * s.w * vsig * n[1:4]
        vec = Jc + s.ao[0].T @ (s.w * vr * p[0] + (g * p[1:4]).sum(0))
        for x in range(3):
            vec = vec + s.ao[1 + x].T @ (g[x] * p[0])
        return 0.5 * c @ Jc, exc, vec

    def energy(s, c, a=1.0):
        U, exc, _ = s.hxc(c)
        return c @ s.h @ c + a * (U + exc)

    def relax(s, c_start, a=1.0):
        scale = 1 / np.sqrt(2 * np.maximum(s.eps - s.eps[0], 0.3))

        def fun(x):
            y = x * scale
            norm = np.linalg.norm(y)
            y = y / norm
            c = s.C @ y
            U, exc, vec = s.hxc(c)
            Fy = s.eps * y + a * (s.C.T @ vec)
            return y @ (s.eps * y) + a * (U + exc), 2 * (Fy - (y @ Fy) * y) / norm * scale
        res = minimize(fun, (s.C.T @ s.S @ c_start) / scale, jac=True, method='BFGS',
                       options={'gtol': 1e-8, 'maxiter': 200})
        assert np.linalg.norm(res.jac) < 2e-6
        y = res.x * scale
        return res.fun, s.C @ (y / np.linalg.norm(y))

    def hxc_slope(s, n, D, dn, dD):
        _, vr, vsig = xc_terms(n, s.w)
        return np.sum(s.J(D) * dD) + s.w @ (vr * dn[0] + 2 * vsig * (n[1:4] * dn[1:4]).sum(0))

    def slope(s, lam, c0, c1):
        (_, n0, D0), (_, n1, D1) = s.density(c0), s.density(c1)
        dn, dD = n1 - n0, D1 - D0
        n, D = n0 + lam * dn, D0 + lam * dD
        ok = n[0] > 1e-14
        vs = n[4, ok] / (4 * n[0, ok]) - (n[1:4, ok]**2).sum(0) / (8 * n[0, ok]**2)
        return np.sum(s.V * dD) + s.hxc_slope(n, D, dn, dD) - s.w[ok] @ (dn[0, ok] * vs)

    def dv_dn(s, c0, c1):
        (_, n0, D0), (_, n1, D1) = s.density(c0), s.density(c1)
        return s.hxc_slope(n0, D0, n1 - n0, D1 - D0)


def analyse(g, ZA, start=None):
    g.set_charges(ZA, 1.0)
    c0, c_exc, E = g.C[:, 0], g.C[:, 1], g.eps[0]
    Et, c1 = g.relax(c0 if start is None else start)
    U, exc, vec = g.hxc(c0)
    _, n0, D0 = g.density(c0)
    ok = n0[0] > 1e-14
    TW = g.w[ok] @ ((n0[1:4, ok]**2).sum(0) / (8 * n0[0, ok]))
    assert abs(TW - c0 @ g.T @ c0) < 5e-6                     # grid accuracy
    F = U + exc
    assert abs((TW + np.sum(g.V * D0) + U + exc - E) - F) < 5e-6
    Dd = Et - g.energy(c0)
    x, wq = np.polynomial.legendre.leggauss(20)
    x, wq = (x + 1) / 2, wq / 2                                # lam = x^2
    line = sum(2 * t * u * g.slope(t * t, c0, c1) for t, u in zip(x, wq))
    assert abs(line - Dd) < 5e-6 and abs(Et - E - F - line) < 5e-6
    U1, exc1, _ = g.hxc(c1)
    ideal = c1 @ g.h @ c1 - E
    assert Dd < 0 and ideal > 0 and U1 + exc1 < Et - E < F
    s0, s1, s0v = g.slope(0., c0, c1), g.slope(1., c0, c1), g.dv_dn(c0, c1)
    if ZA == 1.0:                                              # basis residuals are small
        assert abs(s1) < 0.05 * abs(s0v) and abs(s0 - s0v) < 0.05 * abs(s0v)
    me = g.C.T @ vec
    E2 = -np.sum(me[1:]**2 / (g.eps[1:] - E))
    th = 0.05
    rot = lambda t: g.energy(np.cos(t) * c0 + np.sin(t) * c_exc)
    curv = (rot(th) + rot(-th) - 2 * rot(0.)) / th**2
    print(f"--- R = {g.R:g} bohr, ZA = {ZA:g}, ZB = 1")
    print(f"E[n] = {E:.6f}, Et[n] = {E + F:.6f}, Et[nt] = {Et:.6f} Ha")
    print(f"Ts[n] = {TW:.6f}, U[n] = {U:.6f}, Exc_PBE[n] = {exc:.6f} Ha")
    print(f"dE = {Et - E:.6f}, dE_F = {F:.6f}, dE_D = {Dd:.6f} Ha")
    print(f"dE = {(Et - E) * EV:.4f}, dE_F = {F * EV:.4f}, dE_D = {Dd * EV:.4f} eV")
    print(f"line integral = {line:.6f}, trapezoid = {s0v / 2:.6f}, E2 = {E2:.6f} Ha")
    print(f"s(0) inversion = {s0:.6f}, int dn dv = {s0v:.6f}, s(1) = {s1:.1e} Ha")
    print(f"E[nt]-E[n] = {ideal:.6f}, U[nt]+Exc[nt] = {U1 + exc1:.6f} Ha")
    print(f"gap = {g.eps[1] - E:.3e}, |<1|dv|0>| = {abs(me[1]):.1e} Ha, "
          f"curvature = {curv:.4f} Ha/rad^2")
    return dict(E=E, Et=Et, F=F, D=Dd, E2=E2, me=abs(me[1]), curv=curv, c0=c0, c1=c1, cx=c_exc)


print(f"PBE, aug-cc-pVTZ sigma functions, grid level 4; 1 Ha = {EV:.6f} eV")
g = Geometry(2.0)
r = analyse(g, 1.0)
hf = scf.uhf.UHF(g.mol)
hf.conv_tol = 1e-11
hf.kernel()
ks = dft.UKS(g.mol)
ks.xc, ks.grids, ks.small_rho_cutoff, ks.conv_tol = XC, g.grids, 0.0, 1e-10
ks.kernel()
e_hf, e_ks = hf.e_tot - g.mol.energy_nuc(), ks.e_tot - g.mol.energy_nuc()
assert hf.converged and ks.converged
assert abs(e_hf - r['E']) < 1e-8 and abs(e_ks - r['Et']) < 1e-6
print(f"full-basis SCF: UHF = {e_hf:.6f}, UKS = {e_ks:.6f} Ha")
ratios = []
for a in (0.02, 0.04):
    Ea, ca = g.relax(r['c0'], a)
    Da = Ea - g.energy(r['c0'], a)
    ratios.append((Da / (a * a * r['E2']), 0.5 * a * g.dv_dn(r['c0'], ca) / Da))
    print(f"a = {a}: dE_D = {Da:.4e} Ha, dE_D/(a^2 E2) = {ratios[-1][0]:.5f}, "
          f"trapezoid/dE_D = {ratios[-1][1]:.5f}")
lim = 2 * np.array(ratios[0]) - np.array(ratios[1])
print(f"ratios extrapolated to a = 0: {lim[0]:.5f}, {lim[1]:.5f}")
assert abs(lim - 1).max() < 5e-3                               # O(a^2) remainder

analyse(Geometry(6.0), 1.0)

g = Geometry(12.0)
sym = analyse(g, 1.0)
assert sym['me'] < 1e-6 and sym['curv'] > 0 and abs(sym['D']) < 0.25 * abs(sym['F'])
E_broken, _ = g.relax(np.cos(0.5) * sym['c0'] + np.sin(0.5) * sym['cx'])
assert abs(E_broken - sym['Et']) < 1e-7
print(f"Et from symmetry-broken start = {E_broken:.6f} Ha")
x, wq = np.polynomial.legendre.leggauss(300)
rad, wr = 15 * (x + 1), 15 * wq
wr = wr * 4 * np.pi * rad**2
n1s = np.exp(-2 * rad) / np.pi
U1s = 0.5 * wr @ (n1s * (1 / rad - np.exp(-2 * rad) * (1 + 1 / rad)))
assert abs(U1s - 5 / 16) < 1e-8
exc_half = xc_terms(np.array([n1s / 2, -n1s, 0 * rad, 0 * rad]), wr)[0]
asym = U1s / 2 + 2 * exc_half + 1 / (4 * g.R)
print(f"U[n1s]/2 = {U1s / 2:.6f}, Exc[n1s/2] = {exc_half:.6f}, 1/(4R) = {1 / (4 * g.R):.6f} Ha")
print(f"dE_F asymptote at R = 12: {asym:.6f}, at R = inf: {asym - 1 / (4 * g.R):.6f} Ha")
assert abs(asym - sym['F']) < 6e-4                             # polarization, overlap, basis

til = analyse(g, 1.01, start=sym['c1'])
side = g.grids.coords[:, 2] > 0
pop = [g.w[side] @ g.density(c)[1][0, side] for c in (til['c0'], til['c1'])]
print(f"electrons on side B: exact = {pop[0]:.2e}, PBE = {pop[1]:.4f}")
assert pop[0] < 1e-3 and pop[1] > 0.3
assert til['curv'] < 0 and abs(til['D']) > 10 * abs(til['F'])
assert abs(til['E2']) < 0.1 * abs(til['D'])
tot_s, tot_t = sym['F'] + sym['D'], til['F'] + til['D']
assert abs(tot_t / tot_s - 1) < 0.25
print(f"dE_D/dE at R = 12: symmetric = {sym['D'] / tot_s:.4f}, biased = {til['D'] / tot_t:.4f}")
print(f"dE(biased)/dE(symmetric) = {tot_t / tot_s:.4f}")
print("checks complete")
```

Running it gives:

```
PBE, aug-cc-pVTZ sigma functions, grid level 4; 1 Ha = 27.211386 eV
--- R = 2 bohr, ZA = 1, ZB = 1
E[n] = -1.102302, Et[n] = -1.107808, Et[nt] = -1.108942 Ha
Ts[n] = 0.601299, U[n] = 0.330353, Exc_PBE[n] = -0.335858 Ha
dE = -0.006640, dE_F = -0.005506, dE_D = -0.001134 Ha
dE = -0.1807, dE_F = -0.1498, dE_D = -0.0309 eV
line integral = -0.001134, trapezoid = -0.001142, E2 = -0.001029 Ha
s(0) inversion = -0.002279, int dn dv = -0.002284, s(1) = -5.5e-06 Ha
E[nt]-E[n] = 0.001249, U[nt]+Exc[nt] = -0.007889 Ha
gap = 4.351e-01, |<1|dv|0>| = 2.1e-15 Ha, curvature = 0.9975 Ha/rad^2
full-basis SCF: UHF = -1.102302, UKS = -1.108942 Ha
a = 0.02: dE_D = -4.1231e-07 Ha, dE_D/(a^2 E2) = 1.00187, trapezoid/dE_D = 1.00014
a = 0.04: dE_D = -1.6523e-06 Ha, dE_D/(a^2 E2) = 1.00375, trapezoid/dE_D = 1.00027
ratios extrapolated to a = 0: 0.99999, 1.00000
--- R = 6 bohr, ZA = 1, ZB = 1
E[n] = -0.678382, Et[n] = -0.731474, Et[nt] = -0.737902 Ha
Ts[n] = 0.457932, U[n] = 0.195239, Exc_PBE[n] = -0.248331 Ha
dE = -0.059520, dE_F = -0.053092, dE_D = -0.006428 Ha
dE = -1.6196, dE_F = -1.4447, dE_D = -0.1749 eV
line integral = -0.006428, trapezoid = -0.006254, E2 = -0.006545 Ha
s(0) inversion = -0.012512, int dn dv = -0.012509, s(1) = 4.5e-06 Ha
E[nt]-E[n] = 0.006267, U[nt]+Exc[nt] = -0.065787 Ha
gap = 2.128e-02, |<1|dv|0>| = 1.0e-14 Ha, curvature = 0.5425 Ha/rad^2
--- R = 12 bohr, ZA = 1, ZB = 1
E[n] = -0.583317, Et[n] = -0.663798, Et[nt] = -0.668716 Ha
Ts[n] = 0.498477, U[n] = 0.176910, Exc_PBE[n] = -0.257390 Ha
dE = -0.085399, dE_F = -0.080481, dE_D = -0.004918 Ha
dE = -2.3238, dE_F = -2.1900, dE_D = -0.1338 eV
line integral = -0.004918, trapezoid = -0.004877, E2 = -0.004942 Ha
s(0) inversion = -0.009753, int dn dv = -0.009754, s(1) = 5.8e-06 Ha
E[nt]-E[n] = 0.004903, U[nt]+Exc[nt] = -0.090301 Ha
gap = 1.040e-04, |<1|dv|0>| = 2.9e-12 Ha, curvature = 0.7100 Ha/rad^2
Et from symmetry-broken start = -0.668716 Ha
U[n1s]/2 = 0.156250, Exc[n1s/2] = -0.128906, 1/(4R) = 0.020833 Ha
dE_F asymptote at R = 12: -0.080729, at R = inf: -0.101562 Ha
--- R = 12 bohr, ZA = 1.01, ZB = 1
E[n] = -0.593302, Et[n] = -0.592706, Et[nt] = -0.674699 Ha
Ts[n] = 0.509006, U[n] = 0.315260, Exc_PBE[n] = -0.314663 Ha
dE = -0.081397, dE_F = 0.000596, dE_D = -0.081993 Ha
dE = -2.2149, dE_F = 0.0162, dE_D = -2.2311 eV
line integral = -0.081993, trapezoid = -0.040074, E2 = -0.000573 Ha
s(0) inversion = -0.081219, int dn dv = -0.080148, s(1) = -1.6e-06 Ha
E[nt]-E[n] = 0.009339, U[nt]+Exc[nt] = -0.090735 Ha
gap = 9.202e-03, |<1|dv|0>| = 8.9e-04 Ha, curvature = -0.3929 Ha/rad^2
electrons on side B: exact = 4.94e-05, PBE = 0.4880
dE_D/dE at R = 12: symmetric = 0.0576, biased = 1.0073
dE(biased)/dE(symmetric) = 0.9531
checks complete
```
